# Spin-orbit coupling of p1/2 states: scalar bases versus j-dependent pseudopotentials: a numerical check

```python
"""
Result under test: near a point nucleus the p1/2 radial function behaves as
r**sqrt(1-(Z/c)^2), a scalar-relativistic p function as r**sqrt(3-(Z/c)^2).
The p1/2 function also differs in shape from the scalar one in the region around
the nucleus, even when the nucleus has a finite size.  A finite set of scalar
functions, core states included, therefore gives a p1/2 level that is too high
and converges slowly; one added function of p1/2 shape cures most of it.  When
that function is confined by a plain cut-off factor, as here, it has to fade out
slowly.  Norm-conserving pseudopotentials that depend on j have smooth
orbitals for both j, and one common smooth basis serves both.

Symbols (Hartree atomic units): P = r * large component, g = P / r, Z nuclear
charge, c speed of light, V potential, M = 1 + (E - V)/(2 c^2), kappa = 1 (p1/2)
or -2 (p3/2), sigma.L = -(kappa + 1), xi = V'/(4 M^2 c^2 r).
E = 0 in M is the zeroth-order regular approximation (ZORA).
"""
import numpy as np
from scipy import constants
from scipy.interpolate import BSpline
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import spherical_jn

c = 1.0 / constants.fine_structure
hartree_ev = constants.physical_constants["Hartree energy in eV"][0]
Z, screen, r_wall, r_core = 80.0, 3.0, 15.0, 2.5
r_nucleus = 1.0e-4

# ---------- B-splines in x = ln r, with P = 0 at both ends ----------
degree = 7
breaks = np.log(np.concatenate([np.geomspace(1e-9, 0.5, 91)[:-1],
                                np.linspace(0.5, r_wall, 146)]))
knots = np.concatenate([[breaks[0]] * degree, breaks, [breaks[-1]] * degree])
n_spline = len(knots) - degree - 1
node, weight = np.polynomial.legendre.leggauss(10)
half = 0.5 * np.diff(breaks)
middle = 0.5 * (breaks[1:] + breaks[:-1])
x = (middle[:, None] + half[:, None] * node).ravel()
r = np.exp(x)
w = (half[:, None] * weight).ravel() * r
all_splines = BSpline(knots, np.eye(n_spline), degree)
F = all_splines(x)[:, 1:-1]
G = all_splines(x, nu=1)[:, 1:-1] / r[:, None]
overlap = F.T @ (w[:, None] * F)


def electron_part():
    """Repulsive part of the model potential and its derivative."""
    s = 1 + screen * r
    v = (Z - 1) * screen * (2 + screen * r) / s**2
    dv = -(Z - 1) * screen**2 * (3 + screen * r) / s**3
    return v, dv


def kappa_form(U, dU, V, kappa, energy=0.0):
    M = 1 + (energy - V) / (2 * c**2)
    D = dU + kappa * U / r[:, None]
    return D.T @ ((w / (2 * M))[:, None] * D) + U.T @ ((w * V)[:, None] * U)


def scalar_form(V):
    M = 1 - V / (2 * c**2)
    return kappa_form(F, G, V, -1) + F.T @ ((w / (M * r**2))[:, None] * F)


def spin_orbit_weight(V, dV):
    M = 1 - V / (2 * c**2)
    return dV / (4 * M**2 * c**2 * r)


def lowest(A, count, shift=-2000.0):
    """Lowest states from the inverse problem, which avoids rounding loss."""
    A = 0.5 * (A + A.T)
    n = len(A)
    mu, C = eigh(overlap, A - shift * overlap, subset_by_index=[n - count, n - 1])
    mu, C = mu[::-1], C[:, ::-1]
    return shift + 1 / mu, C / np.sqrt(mu)


def dirac_level(V, kappa, index, cycles):
    energy = 0.0
    for _ in range(cycles):
        energy = lowest(kappa_form(F, G, V, kappa, energy), index + 1)[0][index]
    return energy


def value(coef, radius, nu=0):
    """P (nu=0) or dP/d(ln r) (nu=1) at one radius."""
    full = np.concatenate([[0.0], coef, [0.0]])
    return float(BSpline(knots, full, degree)(np.log(radius), nu=nu))


# ---------- solver against the closed-form Dirac-Coulomb energies ----------
for kappa in (1, -2):
    gamma = np.sqrt(kappa**2 - (Z / c)**2)
    closed = c**2 * (1 / np.sqrt(1 + (Z / c)**2 / (2 - abs(kappa) + gamma)**2) - 1)
    numeric = dirac_level(-Z / r, kappa, 0, 18)
    assert abs(numeric / closed - 1) < 1e-7
    print(f"bare nucleus 2p kappa={kappa:+d}: {numeric:.5f} Ha, closed form {closed:.5f} Ha")

# ---------- all-electron model atom ----------
V_el, dV_el = electron_part()
V, dV = -Z / r + V_el, Z / r**2 + dV_el
xi = spin_orbit_weight(V, dV)
A_scalar = scalar_form(V)
A_half, A_three = kappa_form(F, G, V, 1), kappa_form(F, G, V, -2)
Xi = F.T @ ((w * xi)[:, None] * F)
for A, sigma_l in ((A_half, -2), (A_three, 1)):
    assert np.max(np.abs(A - A_scalar - sigma_l * Xi)) < 1e-8 * np.max(np.abs(A))

E_sr, C_sr = lowest(A_scalar, 80)
E_half, C_half = lowest(A_half, 6)
E_three, C_three = lowest(A_three, 6)
val = 4                                     # 2p, 3p, 4p, 5p, then 6p
print(f"model: Z = {Z:.0f}, c = {c:.4f}, Z/c = {Z/c:.4f}, screening {screen:.1f} 1/bohr")
print(f"wall {r_wall:.1f} bohr, core radius {r_core:.1f} bohr")
print(f"6p scalar {E_sr[val]:.6f}, p1/2 {E_half[val]:.6f}, p3/2 {E_three[val]:.6f} Ha")
print(f"5p scalar {E_sr[3]:.5f}, p1/2 {E_half[3]:.5f}, p3/2 {E_three[3]:.5f} Ha")
full_dirac = dirac_level(V, 1, val, 6)
assert abs(full_dirac - E_half[val]) < 1e-3
print(f"6p1/2 full Dirac {full_dirac:.6f} Ha (ZORA off by {E_half[val]-full_dirac:.1e} Ha)")

for name, coef, b in (("p1/2", C_half[:, val], 1), ("p3/2", C_three[:, val], 4),
                      ("scalar", C_sr[:, val], 3)):
    slope = value(coef, 1e-6, 1) / value(coef, 1e-6)
    predicted = np.sqrt(b - (Z / c)**2)
    growth = 100 * value(coef, 1e-6) / value(coef, 1e-4)
    assert abs(slope - predicted) < 3e-3
    assert (growth > 1) == (name == "p1/2")
    print(f"{name} exponent of P: {slope:.4f}, formula {predicted:.4f}; "
          f"g(1e-6)/g(1e-4) = {growth:.4f}")

P_half = F @ C_half[:, val]
so_sum = np.cumsum(w * xi * P_half**2)
r50, r90 = (r[np.searchsorted(so_sum, f * so_sum[-1])] for f in (0.5, 0.9))
assert r90 < 0.1 * r_core
print(f"6p1/2 spin-orbit energy: 50% inside {r50:.4f} bohr, 90% inside {r90:.4f} bohr")

# ---------- second variation in n scalar states ----------
Xi_sr = C_sr.T @ Xi @ C_sr


def second_variation(n, sigma_l, energies=E_sr, coupling=Xi_sr):
    return np.linalg.eigvalsh(np.diag(energies[:n]) + sigma_l * coupling[:n, :n])


sizes = (5, 10, 25, 50, 80)
err_half, err_three = [], []
print("second variation, all-electron; errors in mHa")
print(" n  top level/Ha  6p1/2    6p3/2    5p1/2")
for n in sizes:
    low, high = second_variation(n, -2), second_variation(n, 1)
    err_half.append(low[val] - E_half[val])
    err_three.append(high[val] - E_three[val])
    print(f"{n:2d} {E_sr[n-1]:10.3f} {1e3*err_half[-1]:10.4f} {1e3*err_three[-1]:8.4f}"
          f" {1e3*(low[3]-E_half[3]):9.3f}")
assert min(err_half) > 0 and np.all(np.diff(err_half) < 0)
assert err_half[2] > 3 * err_three[2]
assert err_half[4] > 0.2 * err_half[2]

n_ref = 25
inner = C_sr[:, :n_ref].T @ overlap @ C_half[:, val]
rest = P_half - F @ (C_sr[:, :n_ref] @ inner)
rest_sum = np.cumsum(w * rest**2)
rest_r50 = r[np.searchsorted(rest_sum, 0.5 * rest_sum[-1])]
print(f"norm of 6p1/2 outside the {n_ref} scalar states: {rest_sum[-1]:.2e}")
print(f"half of that missing norm lies inside {rest_r50:.4f} bohr")


# ---------- one extra confined function: p1/2 shape or scalar shape ----------
def error_with_extra(coef, radius, power, n=n_ref):
    """Add coef's function times (1 - (r/radius)^power)^3 to n scalar states."""
    y = np.minimum(r / radius, 1.0)
    cut = (1 - y**power)**3
    dcut = -3 * power * y**(power - 1) * (1 - y**power)**2 / radius
    f, df = F @ coef, G @ coef
    U = np.column_stack([F @ C_sr[:, :n], f * cut])
    dU = np.column_stack([G @ C_sr[:, :n], df * cut + f * dcut])
    S = U.T @ (w[:, None] * U)
    return eigh(kappa_form(U, dU, V, 1), S, eigvals_only=True)[val] - E_half[val]


r_long = 5.0
long_half = error_with_extra(C_half[:, 5], r_long, 4)
long_sr = error_with_extra(C_sr[:, 5], r_long, 4)
mid_half = error_with_extra(C_half[:, 5], r_core, 4)
mid_sr = error_with_extra(C_sr[:, 5], r_core, 4)
mid_half_50 = error_with_extra(C_half[:, 5], r_core, 4, 50)
short_7p = error_with_extra(C_half[:, 5], 1.0, 2)
short_5p = error_with_extra(C_half[:, 3], 1.0, 2)
print(f"6p1/2 error in mHa, {n_ref} scalar states plus one confined function:")
print(f"  to {r_long:.1f} bohr: 7p1/2 shape {1e3*long_half:.4f}, scalar 7p {1e3*long_sr:.4f}")
print(f"  to {r_core:.1f} bohr: 7p1/2 shape {1e3*mid_half:.4f}, scalar 7p {1e3*mid_sr:.4f}")
print(f"  to 1.0 bohr: 7p1/2 shape {1e3*short_7p:.4f}, 5p1/2 shape {1e3*short_5p:.4f}")
print(f"  50 scalar states, 7p1/2 shape to {r_core:.1f} bohr: {1e3*mid_half_50:.4f}")
assert long_half < err_half[2] / 5
assert long_sr > 3 * long_half and mid_sr > 3 * mid_half
assert short_7p > mid_half > long_half
assert mid_half_50 < err_half[3] / 5

# ---------- finite nucleus: uniformly charged sphere ----------
inside = r < r_nucleus
V_fin = np.where(inside, -Z * (3 - (r / r_nucleus)**2) / (2 * r_nucleus), -Z / r) + V_el
dV_fin = np.where(inside, Z * r / r_nucleus**3, Z / r**2) + dV_el
E_fin_sr, C_fin = lowest(scalar_form(V_fin), n_ref)
Xi_fin = C_fin.T @ (F.T @ ((w * spin_orbit_weight(V_fin, dV_fin))[:, None] * F)) @ C_fin
E_fin = lowest(kappa_form(F, G, V_fin, 1), 5)[0][val]
err_fin = second_variation(n_ref, -2, E_fin_sr, Xi_fin)[val] - E_fin
print(f"nucleus of radius {r_nucleus:.0e} bohr: 6p1/2 error {1e3*err_fin:.4f} mHa, n = {n_ref}")
assert abs(err_fin / err_half[2] - 1) < 0.25


# ---------- norm-conserving pseudopotential for one j ----------
def pseudopotential(energy, coef):
    """P = r^2 exp(p(t)), t = r^2, inside the core radius; returns V_j on the grid."""
    a, T = r_core, r_core**2
    P_ae = F @ coef
    P0, dP0 = value(coef, a), value(coef, a, 1) / a
    s = 1 + screen * a
    V0 = -(1 + (Z - 1) / s**2) / a
    dV0 = (1 + (Z - 1) / s**2) / a**2 + 2 * screen * (Z - 1) / (a * s**3)
    p1 = dP0 / P0 - 2 / a
    p2 = 2 * (V0 - energy) - p1**2 - 4 * p1 / a
    p3 = 2 * dV0 - 2 * p1 * p2 - 4 * p2 / a + 4 * p1 / a**2
    t1 = p1 / (2 * a)
    t2 = (p2 - 2 * t1) / (4 * T)
    t3 = (p3 - 12 * a * t2) / (8 * a**3)
    core = r < a
    u = r[core]**2 - T
    base = np.log(abs(P0) / T) + t1 * u + t2 * u**2 / 2 + t3 * u**3 / 6
    norm = np.sum(w[core] * P_ae[core]**2)

    def excess(q):
        return np.sum(w[core] * r[core]**4 * np.exp(2 * (base + q * u**4))) - norm

    q = brentq(excess, -60 / T**4, 60 / T**4, xtol=1e-15)
    pt = t1 + t2 * u + t3 * u**2 / 2 + 4 * q * u**3
    ptt = t2 + t3 * u + 12 * q * u**2
    V_j = V.copy()
    V_j[core] = energy + 5 * pt + 2 * r[core]**2 * (ptt + pt**2)
    region = r < 10
    change = np.nonzero(np.diff(np.sign(P_ae[region])))[0]
    return V_j, r[change[-1]], norm


V_half, node_half, norm_half = pseudopotential(E_half[val], C_half[:, val])
V_three, node_three, norm_three = pseudopotential(E_three[val], C_three[:, val])
assert max(node_half, node_three) < r_core
print(f"outermost node: p1/2 {node_half:.3f}, p3/2 {node_three:.3f} bohr")
print(f"norm inside core radius: p1/2 {norm_half:.4f}, p3/2 {norm_three:.4f}")
print(f"pseudopotential at origin: p1/2 {V_half[0]:.4f}, p3/2 {V_three[0]:.4f} Ha")

# ---------- one set of spherical waves for both j ----------
n_wave = 90
k = np.array([brentq(lambda z: spherical_jn(1, z), m * np.pi, (m + 1) * np.pi)
              for m in range(1, n_wave + 1)]) / r_wall
waves = r[:, None] * spherical_jn(1, r[:, None] * k)
waves /= np.sqrt(w @ waves**2)


def wave_hamiltonian(potential):
    return np.diag(k**2 / 2) + waves.T @ ((w * potential)[:, None] * waves)


needed, pseudo_levels = [], []
for name, V_j, E_ae in (("p1/2", V_half, E_half), ("p3/2", V_three, E_three)):
    H = wave_hamiltonian(V_j)
    levels = np.linalg.eigvalsh(H)
    pseudo_levels.append(levels)
    m = 1
    while np.linalg.eigvalsh(H[:m, :m])[0] - levels[0] > 1e-4:
        m += 1
    needed.append(m)
    print(f"pseudo 6{name} {levels[0]:.6f} Ha; {m} waves (k <= {k[m-1]:.3f} 1/bohr) for 0.1 mHa")
    print(f"pseudo 7{name} {levels[1]:.6f} Ha, all-electron {E_ae[val+1]:.6f} Ha")
    assert abs(levels[0] - E_ae[val]) < 2e-4
    assert abs(levels[1] - E_ae[val + 1]) < 3e-3
assert abs(needed[0] - needed[1]) <= 4

# ---------- second variation with the pseudopotentials ----------
V_avg, V_so = (V_half + 2 * V_three) / 3, (V_three - V_half) / 3
E_avg, C_avg = np.linalg.eigh(wave_hamiltonian(V_avg))
so_avg = C_avg.T @ (waves.T @ ((w * V_so)[:, None] * waves)) @ C_avg
print("second variation of 6p1/2, states from 6p upward (all-electron: plus core states); errors in mHa")
print(" n   all-electron   pseudo")
err_pseudo = []
for n, err in zip(sizes, err_half):
    level = second_variation(n - val, -2, E_avg, so_avg)[0]
    err_pseudo.append(level - pseudo_levels[0][0])
    print(f"{n-val:2d} {1e3*err:12.4f} {1e3*err_pseudo[-1]:12.6f}")
assert err_half[2] > 5 * err_pseudo[2]

split = E_three[val] - E_half[val]
split_sv = second_variation(n_ref, 1)[val] - second_variation(n_ref, -2)[val]
split_ps = pseudo_levels[1][0] - pseudo_levels[0][0]
for name, s in (("direct", split), (f"second variation n={n_ref}", split_sv),
                ("j-dependent pseudo", split_ps)):
    print(f"6p splitting, {name}: {1e3*s:.3f} mHa = {s*hartree_ev:.4f} eV")
print("done: every assertion held")
```

Running it gives:

```
bare nucleus 2p kappa=+1: -904.84778 Ha, closed form -904.84778 Ha
bare nucleus 2p kappa=-2: -817.80750 Ha, closed form -817.80750 Ha
model: Z = 80, c = 137.0360, Z/c = 0.5838, screening 3.0 1/bohr
wall 15.0 bohr, core radius 2.5 bohr
6p scalar -0.237328, p1/2 -0.267646, p3/2 -0.227081 Ha
5p scalar -1.99863, p1/2 -2.35790, p3/2 -1.87596 Ha
6p1/2 full Dirac -0.267635 Ha (ZORA off by -1.1e-05 Ha)
p1/2 exponent of P: 0.8122, formula 0.8119; g(1e-6)/g(1e-4) = 2.3183
p3/2 exponent of P: 1.9129, formula 1.9129; g(1e-6)/g(1e-4) = 0.0150
scalar exponent of P: 1.6307, formula 1.6307; g(1e-6)/g(1e-4) = 0.0546
6p1/2 spin-orbit energy: 50% inside 0.0121 bohr, 90% inside 0.0304 bohr
second variation, all-electron; errors in mHa
 n  top level/Ha  6p1/2    6p3/2    5p1/2
 5     -0.237    14.6194   4.3208   150.131
10      0.724    13.2025   3.1861   146.444
25     10.687    11.2890   2.1915   131.285
50     50.207     9.8026   1.6263   114.974
80    134.552     8.7195   1.2903   102.454
norm of 6p1/2 outside the 25 scalar states: 2.01e-04
half of that missing norm lies inside 0.3412 bohr
6p1/2 error in mHa, 25 scalar states plus one confined function:
  to 5.0 bohr: 7p1/2 shape 0.0183, scalar 7p 11.2606
  to 2.5 bohr: 7p1/2 shape 2.3646, scalar 7p 11.0150
  to 1.0 bohr: 7p1/2 shape 3.6382, 5p1/2 shape 3.3928
  50 scalar states, 7p1/2 shape to 2.5 bohr: 0.0540
nucleus of radius 1e-04 bohr: 6p1/2 error 11.2788 mHa, n = 25
outermost node: p1/2 1.342, p3/2 1.501 bohr
norm inside core radius: p1/2 0.2115, p3/2 0.1329
pseudopotential at origin: p1/2 -0.4743, p3/2 -5.0767 Ha
pseudo 6p1/2 -0.267643 Ha; 19 waves (k <= 4.083 1/bohr) for 0.1 mHa
pseudo 7p1/2 -0.072603 Ha, all-electron -0.072463 Ha
pseudo 6p3/2 -0.227080 Ha; 21 waves (k <= 4.502 1/bohr) for 0.1 mHa
pseudo 7p3/2 -0.063478 Ha, all-electron -0.063217 Ha
second variation of 6p1/2, states from 6p upward (all-electron: plus core states); errors in mHa
 n   all-electron   pseudo
 1      14.6194     7.719544
 6      13.2025     5.213050
21      11.2890     0.089848
46       9.8026     0.000301
76       8.7195     0.000005
6p splitting, direct: 40.565 mHa = 1.1038 eV
6p splitting, second variation n=25: 31.468 mHa = 0.8563 eV
6p splitting, j-dependent pseudo: 40.563 mHa = 1.1038 eV
done: every assertion held
```
